# How far a monovalent fcc metal's Fermi sphere reaches toward L: a numerical check

```python
"""
Result under test: for free electrons in a monovalent fcc metal,
    k_F / |Gamma L| = (4 / (sqrt(3) pi))**(1/3), about 0.90,
so the Fermi sphere lies inside the first Brillouin zone.
a: cubic edge; k_F: Fermi wavevector; L: centre of a hexagonal zone face;
E_F: Fermi energy; E_L: free-electron energy at L;
V: (111) Fourier component of a model crystal potential.
Lengths in angstrom, energies in eV.
"""
import itertools
import numpy as np
from scipy import constants as const

a = 3.6                      # rough value for copper
temperature = 400.0          # rough hot-chip temperature, K
hbar2_over_2m = const.hbar**2 / (2 * const.m_e) / const.e * 1e20

# Derived formulas
density = 4 / a**3
k_fermi = (12 * np.pi**2) ** (1 / 3) / a
gamma_L = np.sqrt(3) * np.pi / a
ratio = (4 / (np.sqrt(3) * np.pi)) ** (1 / 3)
z_touch = np.sqrt(3) * np.pi / 4
E_F = hbar2_over_2m * k_fermi**2
E_L = hbar2_over_2m * gamma_L**2

# Zone geometry from the primitive vectors
primitive = a / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]], float)
reciprocal = 2 * np.pi * np.linalg.inv(primitive).T
indices = np.array([m for m in itertools.product(range(-3, 4), repeat=3)
                    if any(m)])
G_vectors = indices @ reciprocal
G_lengths = np.linalg.norm(G_vectors, axis=1)
nearest_face = G_lengths.min() / 2
shortest = G_vectors[np.isclose(G_lengths, G_lengths.min())]
L_point = np.pi / a * np.ones(3)
assert len(shortest) == 8
assert np.isclose(nearest_face, gamma_L, rtol=1e-12)
distance_to_others = np.linalg.norm(L_point - G_vectors, axis=1)
assert distance_to_others.min() >= np.linalg.norm(L_point) - 1e-10
assert np.isclose(distance_to_others.min(), np.linalg.norm(L_point))
zone_volume = abs(np.linalg.det(reciprocal))
volume_fraction = 4 * np.pi * k_fermi**3 / 3 / zone_volume
assert np.isclose(volume_fraction, 0.5, rtol=1e-12)

# Fill the plane waves of a periodic crystal of cells**3 primitive cells
cells = 60
steps = np.arange(-40, 41)
mesh = np.stack(np.meshgrid(steps, steps, steps, indexing="ij"), axis=-1)
k_points = mesh.reshape(-1, 3) @ reciprocal / cells
k_lengths = np.linalg.norm(k_points, axis=1)
orbitals_filled = cells**3 // 2          # two electrons per orbital
order = np.argsort(k_lengths)
k_fermi_counted = k_lengths[order[orbitals_filled - 1]]
ratio_counted = k_fermi_counted / nearest_face
# Finite-crystal shell effects limit the agreement to a few parts in 1000
assert abs(ratio_counted / ratio - 1) < 0.004
occupied = k_points[order[:orbitals_filled]]
face_reach = max((occupied @ G).max() / (G @ G / 2) for G in G_vectors)
assert face_reach < 1
# Rounding admits some states exactly as far out as L, which raises the
# count slightly
z_touch_counted = 2 * np.sum(k_lengths < nearest_face) / cells**3
assert abs(z_touch_counted / z_touch - 1) < 0.012

# Neglected crystal potential: plane waves, wavevectors in units of 2 pi/a
energy_unit = hbar2_over_2m * (2 * np.pi / a) ** 2
waves = np.array([g for g in itertools.product(range(-3, 4), repeat=3)
                  if len({x % 2 for x in g}) == 1 and np.dot(g, g) <= 12])
differences = waves[:, None, :] - waves[None, :, :]
coupling = (np.sum(differences**2, axis=-1) == 3).astype(float)


def band_energies(k_list, V):
    kinetic = energy_unit * np.sum(
        (k_list[:, None, :] + waves[None, :, :]) ** 2, axis=-1)
    H = np.repeat((V * coupling)[None], len(k_list), axis=0)
    diagonal = np.arange(len(waves))
    H[:, diagonal, diagonal] += kinetic
    return np.linalg.eigvalsh(H)[:, :3]


# Midpoint mesh in the symmetry wedge x >= y >= z >= 0 of the zone
n = 28
wedge = np.array([(i, j, k) for i in range(n) for j in range(i + 1)
                  for k in range(j + 1) if i + j + k + 1.5 < 1.5 * n])
weights = np.array([{1: 1, 2: 3, 3: 6}[len(set(p))]
                    for p in wedge.tolist()], float)
wedge_k = (wedge + 0.5) / n
assert weights.sum() == n**3 / 2


def fermi_energy(V):
    levels = band_energies(wedge_k, V)
    flat = levels.ravel()
    flat_weights = np.repeat(weights, levels.shape[1])
    sequence = np.argsort(flat)
    sorted_weights = flat_weights[sequence]
    filling = np.cumsum(sorted_weights) - sorted_weights / 2
    return np.interp(weights.sum() / 2, filling, flat[sequence])


L_reduced = np.array([[0.5, 0.5, 0.5]])
small_V = 0.2
small_levels = band_energies(L_reduced, small_V)[0]
small_gap = small_levels[1] - small_levels[0]
assert abs(small_gap / (2 * small_V) - 1) < 0.02   # higher orders in V

scan = []
for V in (0.0, 1.0, 2.0, 2.5, 3.0):
    L_levels = band_energies(L_reduced, V)[0]
    fermi = fermi_energy(V)
    scan.append((V, L_levels[1] - L_levels[0], L_levels[0], fermi,
                 L_levels[0] - fermi))
assert abs(scan[0][2] - E_L) < 1e-8
mesh_error = abs(scan[0][3] - E_F)
assert mesh_error < 0.07                 # finite k mesh
assert scan[0][4] > scan[1][4] > scan[2][4]

# Neglected thermal smearing
kT = const.k * temperature / const.e
k_smear = kT / (2 * E_F / k_fermi)

print(f"cubic edge a (rough, copper)         {a:.2f} angstrom")
print(f"electron density n                   {density:.5f} 1/angstrom^3")
print(f"Fermi wavevector k_F                 {k_fermi:.4f} 1/angstrom")
print(f"Fermi wavevector k_F, converted      {10 * k_fermi:.3f} 1/nm")
print(f"distance Gamma-L                     {gamma_L:.4f} 1/angstrom")
print(f"distance Gamma-L, converted          {10 * gamma_L:.3f} 1/nm")
print(f"k_F a                                {k_fermi * a:.4f} (no unit)")
print(f"Gamma-L times a                      {gamma_L * a:.4f} (no unit)")
print(f"gap in k between sphere and L        "
      f"{gamma_L - k_fermi:.4f} 1/angstrom")
print(f"ratio cubed, 4/(sqrt(3) pi)          {ratio**3:.4f} (no unit)")
print(f"ratio k_F/Gamma-L, formula           {ratio:.4f} (no unit)")
print(f"ratio from filling plane waves       {ratio_counted:.4f} (no unit)")
print(f"primitive cells in that crystal      {cells**3:d} (count)")
print(f"orbitals filled in that crystal      {orbitals_filled:d} (count)")
print(f"shortest reciprocal vectors          {len(shortest):d} (count)")
print(f"largest k.G/(G^2/2), occupied states {face_reach:.4f} (no unit)")
print(f"sphere volume / zone volume          {volume_fraction:.4f} (no unit)")
print(f"electrons per atom to touch L        {z_touch:.4f} (formula)")
print(f"electrons per atom to touch L        {z_touch_counted:.4f} (counted)")
print(f"hbar^2/(2m)                          {hbar2_over_2m:.4f} eV angstrom^2")
print(f"Fermi energy E_F                     {E_F:.3f} eV")
print(f"free-electron energy at L, E_L       {E_L:.3f} eV")
print(f"margin E_L - E_F                     {E_L - E_F:.3f} eV")
print(f"ratio E_L/E_F                        {E_L / E_F:.4f} (no unit)")
print("Model crystal potential, bands refilled at each V (last digit of Fermi energies and margins not converged):")
for V, gap, lower, fermi, margin in scan:
    print(f"V {V:.1f} eV: gap at L {gap:.2f} eV, lower L level {lower:.2f} eV, "
          f"Fermi {fermi:.2f} eV, L minus Fermi {margin:+.2f} eV")
print(f"k-mesh error of Fermi energy, V = 0  {mesh_error:.4f} eV")
print(f"gap at L for V = {small_V:.1f} eV             {small_gap:.4f} eV")
print(f"temperature (rough, hot chip)        {temperature:.0f} K")
print(f"thermal energy kT                    {kT:.4f} eV")
print(f"thermal smearing of k_F              {k_smear:.5f} 1/angstrom")
print(f"smearing / gap in k to L             "
      f"{k_smear / (gamma_L - k_fermi):.4f} (no unit)")
print("finished without a failed check")
```

Output:

```
cubic edge a (rough, copper)         3.60 angstrom
electron density n                   0.08573 1/angstrom^3
Fermi wavevector k_F                 1.3641 1/angstrom
Fermi wavevector k_F, converted      13.641 1/nm
distance Gamma-L                     1.5115 1/angstrom
distance Gamma-L, converted          15.115 1/nm
k_F a                                4.9109 (no unit)
Gamma-L times a                      5.4414 (no unit)
gap in k between sphere and L        0.1474 1/angstrom
ratio cubed, 4/(sqrt(3) pi)          0.7351 (no unit)
ratio k_F/Gamma-L, formula           0.9025 (no unit)
ratio from filling plane waves       0.9018 (no unit)
primitive cells in that crystal      216000 (count)
orbitals filled in that crystal      108000 (count)
shortest reciprocal vectors          8 (count)
largest k.G/(G^2/2), occupied states 0.9000 (no unit)
sphere volume / zone volume          0.5000 (no unit)
electrons per atom to touch L        1.3603 (formula)
electrons per atom to touch L        1.3631 (counted)
hbar^2/(2m)                          3.8100 eV angstrom^2
Fermi energy E_F                     7.090 eV
free-electron energy at L, E_L       8.704 eV
margin E_L - E_F                     1.615 eV
ratio E_L/E_F                        1.2277 (no unit)
Model crystal potential, bands refilled at each V (last digit of Fermi energies and margins not converged):
V 0.0 eV: gap at L 0.00 eV, lower L level 8.70 eV, Fermi 7.09 eV, L minus Fermi +1.62 eV
V 1.0 eV: gap at L 2.02 eV, lower L level 7.49 eV, Fermi 6.71 eV, L minus Fermi +0.77 eV
V 2.0 eV: gap at L 4.14 eV, lower L level 5.80 eV, Fermi 5.57 eV, L minus Fermi +0.23 eV
V 2.5 eV: gap at L 5.27 eV, lower L level 4.77 eV, Fermi 4.71 eV, L minus Fermi +0.06 eV
V 3.0 eV: gap at L 6.45 eV, lower L level 3.62 eV, Fermi 3.65 eV, L minus Fermi -0.03 eV
k-mesh error of Fermi energy, V = 0  0.0027 eV
gap at L for V = 0.2 eV             0.4002 eV
temperature (rough, hot chip)        400 K
thermal energy kT                    0.0345 eV
thermal smearing of k_F              0.00332 1/angstrom
smearing / gap in k to L             0.0225 (no unit)
finished without a failed check
```
